# How Early Do the First 100 ppm of Interlayer Dielectrics Fail?

## Question

A large population of nominally identical interlayer dielectrics is held at constant field and temperature. All have the same stressed area and the same spacing between conductors. Their breakdown times follow a Weibull distribution with slope 1.2. How long does it take until 100 parts per million have failed, as a fraction of the characteristic lifetime? How does this fraction change with the failure level, the slope and the stressed area?

## Answer

The time is about $4.6\times10^{-4}$ of the characteristic lifetime, or roughly one part in 2200. The estimate needs one logarithm and one power.

### The distribution and its characteristic lifetime

Let $F(t)$ be the fraction that has failed by time $t$. The two-parameter Weibull law is

$$F(t)=1-\exp\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],$$

where $\beta$ is the slope and $\eta$ the characteristic lifetime. Setting $t=\eta$ gives

$$F(\eta)=1-e^{-1}=0.632$$

for every slope. The characteristic lifetime is therefore the time at which 63.2 % have failed. It differs from the median $t_{50}$, for which $F=1/2$:

$$\left(\frac{t_{50}}{\eta}\right)^{\beta}=\ln 2,\qquad \frac{t_{50}}{\eta}=(\ln 2)^{1/\beta}=0.737\quad(\beta=1.2).$$

A ratio of lifetimes has a meaning only once the reference time has been named. Here it is $\eta$.

### Why a dielectric may follow this law

Divide the stressed dielectric into $N$ small cells that fail independently, each with probability $G(t)$ by time $t$. The whole dielectric breaks down when its first cell does, so it survives only if all cells survive:

$$1-F=(1-G)^N=\exp[N\ln(1-G)].$$

Suppose that the early failure probability of a cell is a power of time, $G\approx(t/\tau)^\beta$ for $t\ll\tau$, where $\tau$ is a time scale of the cell. A simple picture gives such a power. If a cell shorts when $m$ sites in a row are all defective, and each site is independently defective with probability $(t/t_0)^{\alpha}$, then $G=(t/t_0)^{m\alpha}$, so that $\tau=t_0$ and $\beta=m\alpha$.

When a sizeable fraction of dielectrics has failed, $NG$ is of order one, so $G$ is of order $1/N$. In the expansion

$$-N\ln(1-G)=NG+\frac{NG^2}{2}+\dots$$

the second term is then of order $1/N$ and can be dropped for large $N$. What remains is

$$1-F\approx\exp\left[-N\left(\frac{t}{\tau}\right)^\beta\right].$$

Comparison with the Weibull law gives $N/\tau^\beta=1/\eta^\beta$, or

$$\eta=\tau N^{-1/\beta}.$$

The relevant times are much shorter than $\tau$, so the later behaviour of $G$ has no influence in this limit. This was tested with cells that are not Weibull distributed. They have $G=x/(1+x)$ with $x=(t/\tau)^\beta$, which agrees with the power law only at small $x$. A chain of $10^6$ such cells gives the ratio $4.6418\times10^{-4}$ between its 100 ppm time and its 63.2 % time, the same to the printed digits as the Weibull law.

### Solving for the time

The Weibull law is inverted in four moves. First isolate the surviving fraction:

$$1-F=\exp\left[-\left(\frac{t}{\eta}\right)^\beta\right].$$

Take the logarithm of both sides:

$$\ln(1-F)=-\left(\frac{t}{\eta}\right)^\beta.$$

Change the sign. The left side becomes positive, because $1-F<1$:

$$-\ln(1-F)=\left(\frac{t}{\eta}\right)^\beta.$$

Finally, raise both sides to the power $1/\beta$:

$$\frac{t}{\eta}=\left[-\ln(1-F)\right]^{1/\beta}.$$

One hundred parts per million is $F=100\times10^{-6}=10^{-4}$. For so small a fraction the series

$$-\ln(1-F)=F+\frac{F^2}{2}+\frac{F^3}{3}+\dots$$

may be cut after its first term, which leaves

$$\frac{t}{\eta}\approx F^{1/\beta}=\left(10^{-4}\right)^{1/1.2}=10^{-3.333}=4.64\times10^{-4}.$$

The size of the neglected part follows from keeping one more term:

$$\left[F\left(1+\frac F2\right)\right]^{1/\beta}\approx F^{1/\beta}\left(1+\frac{F}{2\beta}\right).$$

Relative to the estimate, the correction is $10^{-4}/2.4=4.2\times10^{-5}$, far below any uncertainty in a real lifetime. As a test of the inversion, the failure density $dF/dt$ was integrated numerically and the time at which the integral reaches $10^{-4}$ was found by search. It agrees with the formula, as the numerical output shows.

### Reading the result through the failure rate

The failure rate of the survivors, or hazard, is the failure density divided by the surviving fraction. Differentiating $F$ gives

$$\frac{dF}{dt}=\frac{\beta}{\eta}\left(\frac t\eta\right)^{\beta-1}\exp\left[-\left(\frac t\eta\right)^\beta\right],$$

and division by $1-F$ removes the exponential:

$$h(t)=\frac{\beta}{\eta}\left(\frac{t}{\eta}\right)^{\beta-1}.$$

For $\beta=1$ the hazard is constant. Then $t/\eta=-\ln(1-F)$, and the 100 ppm time is $1.0\times10^{-4}\,\eta$. For $\beta=1.2$ the hazard grows as $t^{0.2}$, so early life is somewhat safer than later life.

The gain can be traced. The hazard averaged from zero to $t$ is

$$\bar h(t)=\frac1t\int_0^t h(t')\,dt'=\frac{1}{t}\left(\frac t\eta\right)^\beta=\frac1\eta\left(\frac t\eta\right)^{\beta-1}.$$

At the 100 ppm time this equals $1/\eta$ multiplied by $(4.64\times10^{-4})^{0.2}=1/4.64$. The average early hazard is thus 4.64 times lower than in the constant-hazard case with the same $\eta$, and it takes 4.64 times longer to collect the same $10^{-4}$ of failures. A slope slightly above one delays the first failures, but only by this modest factor.

### Scaling with the failure level

For small $F$ the time scales as $F^{1/\beta}$. With $\beta=1.2$, a limit that is ten times stricter shortens the permitted time by

$$10^{1/1.2}=10^{0.8333}=6.8.$$

A larger slope makes this factor smaller. In the limit $\beta\to\infty$ the exponent $1/\beta$ goes to zero and $t/\eta\to1$ for any fixed $F$ between 0 and 1: all dielectrics then fail at nearly the same time, and the early tail disappears.

The same scaling appears as a straight line on a Weibull plot. Taking the logarithm of $-\ln(1-F)=(t/\eta)^\beta$ gives

$$\ln[-\ln(1-F)]=\beta\ln\frac t\eta.$$

The ordinate is zero at $t=\eta$ and $-9.21$ at 100 ppm. Moving down the line by 9.21 therefore moves the time by $-9.21/1.2=-7.68$ in $\ln t$, and $e^{-7.68}$ is again about $4.6\times10^{-4}$.

### Scaling with the slope

Write $L=-\ln(1-F)$, which does not depend on $\beta$. Then

$$\ln\frac t\eta=\frac{1}{\beta}\ln L,$$

and differentiation at fixed $F$ and fixed $\eta$ gives

$$\frac{d}{d\beta}\ln\frac t\eta=-\frac{\ln L}{\beta^2}=\frac{9.21}{1.44}=6.40.$$

The sign is positive because $\ln L$ is negative for small $F$: a steeper distribution has later first failures. An uncertainty of 0.1 in the slope changes $\ln t$ by about 0.64, which is a factor of about 1.9 in time. The full formula gives:

- $\beta=1.0$: $t/\eta=1.00\times10^{-4}$
- $\beta=1.1$: $t/\eta=2.31\times10^{-4}$
- $\beta=1.2$: $t/\eta=4.64\times10^{-4}$
- $\beta=1.3$: $t/\eta=8.38\times10^{-4}$

Going from 1.2 down to 1.1 costs a factor of 2.0, while going up to 1.3 gains a factor of 1.8. The asymmetry comes from the $1/\beta^2$ in the derivative, which makes the sensitivity larger at smaller slopes. The second digit of $4.6\times10^{-4}$ thus has a physical meaning only if the slope is known to a few thousandths.

### Scaling with the stressed area

At fixed cell size the number of cells is proportional to the stressed area $A$. From $\eta=\tau N^{-1/\beta}$, two structures made of the same cells obey

$$\frac{\eta_{\rm small}}{\eta_{\rm large}}=\left(\frac{N_{\rm large}}{N_{\rm small}}\right)^{1/\beta}=\left(\frac{A_{\rm large}}{A_{\rm small}}\right)^{1/\beta}.$$

The larger structure has more places at which to fail, so its characteristic lifetime is shorter. The ratio $4.6\times10^{-4}$ connects two times of structures with equal area. A change of area multiplies both times by the same factor, so the ratio itself does not depend on the area. It must not be applied directly to the characteristic lifetime of a small test structure in order to predict a large product.

For that purpose the two steps are combined. With $t\approx\eta_{\rm large}F^{1/\beta}$ and the area law,

$$t\approx\eta_{\rm small}\left(F\,\frac{A_{\rm small}}{A_{\rm large}}\right)^{1/\beta}.$$

Area and failure level enter as a product. Asking for 100 ppm in a product with 1000 times the area is, at small $F$, the same as asking for a failed fraction of $10^{-7}$ in the test structure.

### A worked requirement

Take round model parameters: a product must reach 10 years with at most 100 ppm failures, and its slope is 1.2. Its characteristic lifetime under use conditions must be at least

$$\eta=\frac{10\ \text{years}}{4.642\times10^{-4}}=2.15\times10^{4}\ \text{years},$$

which is $1.89\times10^{8}$ hours. This long time does not mean that anyone expects the product to run for twenty thousand years. With a slope of 1.2, the 63.2 % point must lie this far out for the 100 ppm point to fall at 10 years. Integrating the failure density up to 10 years with this $\eta$ returns 100 failures per million, as required.

Suppose next that the lifetime is measured on a test structure with 1000 times less stressed area. Its characteristic lifetime must be longer by

$$1000^{1/1.2}=316,$$

so that, under the same use conditions,

$$\eta_{\rm test}=316\times2.15\times10^4\ \text{years}=6.8\times10^{6}\ \text{years}.$$

Such times can be reached only by extrapolation from a stronger stress. If the stronger stress shortens every breakdown time by the same factor $a$, then $F_{\rm use}(t)=F_{\rm stress}(t/a)$. This replaces $\eta$ by $a\eta$ and leaves $\beta$ unchanged, so the ratio $t/\eta$ is the same at both stresses. If the slope changes with stress, the ratio has to be evaluated with the slope at use conditions.

Now let the product have the required $\eta=2.15\times10^4$ years but a true slope of 1.1. The 100 ppm time becomes

$$2.154\times10^4\ \text{years}\times2.310\times10^{-4}=4.98\ \text{years}.$$

Half of the intended life is lost, although the characteristic lifetime has not changed. At 10 years the failed fraction is then about 215 ppm instead of 100 ppm. The loss is greater if it is the lifetime of the small test structure that is held fixed, because the slope then governs an extrapolation over seven decades of failed fraction instead of four.

### When the estimate fails

The factor follows from the assumed distribution, and three departures from it matter here.

**A separate defect population.** Let a fraction $p$ of the dielectrics carry a gross defect, with its own failure distribution $F_{\rm d}$, while the others follow $F_{\rm i}$. Then

$$F=pF_{\rm d}+(1-p)F_{\rm i}.$$

If $pF_{\rm d}$ reaches $10^{-4}$ before the intrinsic term has become appreciable, the defects set the 100 ppm time, and the intrinsic $\eta$ says little about it.

**Unequal spacing.** If the spacing between lines varies from one dielectric to the next while the applied voltage is the same, the field varies too, and with it $\eta$. Let angle brackets denote the average over the population. At early times, to leading order,

$$F\approx t^\beta\langle\eta^{-\beta}\rangle=\left(\frac{t}{\eta_{\rm e}}\right)^{\beta},\qquad \eta_{\rm e}=\langle\eta^{-\beta}\rangle^{-1/\beta}.$$

The time $t_*$ at which 63.2 % of the mixed population has failed satisfies

$$e^{-1}=\left\langle e^{-t_*^\beta\eta^{-\beta}}\right\rangle\ge e^{-t_*^\beta\langle\eta^{-\beta}\rangle}=e^{-(t_*/\eta_{\rm e})^\beta},$$

because the average of a convex function is at least the function of the average. Hence $(t_*/\eta_{\rm e})^\beta\ge1$ and $t_*\ge\eta_{\rm e}$. The early failures are governed by the shorter time $\eta_{\rm e}$, so at this order the 100 ppm time is at most $4.6\times10^{-4}\,t_*$. Using the observed 63.2 % point together with the slope of a single spacing is then optimistic.

**A failure-free initial period.** If no breakdown can occur before a time $t_{\rm f}$ and the Weibull law with scale $\eta'$ starts from there, the ratio of the 100 ppm time to the 63.2 % time is

$$\frac{t_{\rm f}+r\eta'}{t_{\rm f}+\eta'},\qquad r=4.6\times10^{-4}.$$

It exceeds $r$, since $t_{\rm f}+r\eta'>r(t_{\rm f}+\eta')$ whenever $r<1$. In this case the simple estimate is pessimistic.

A small sample gives no direct view of the 100 ppm level. Among $n$ dielectrics, the expected number that fail before the 100 ppm time is $nF=10^{-4}n$, so about ten thousand are needed for a single expected failure in that range. Test structures with a larger stressed area help. By the area law, a small failed fraction $F$ in a structure with 1000 times the area corresponds to $F/1000$ in the small one at the same time, so data from large structures reach further into the tail of small ones. That exchange is valid as long as the cells are independent and alike.

## Calculated quantities

```
Weibull slope beta: 1.2 (dimensionless)
failed fraction F: 1.0e-04 (dimensionless)
failed fraction at t = eta: 63.2 %
-ln(1-F): 1.000050e-04 (dimensionless)
1/beta: 0.8333 (dimensionless)
t/eta, closed formula: 4.6418e-04 (dimensionless)
t/eta, integrated density: 4.6418e-04 (dimensionless)
t/eta, weakest-link cells: 4.6418e-04 (dimensionless)
number of cells in that model: 1e+06
t/eta, estimate F**(1/beta): 4.6416e-04 (dimensionless)
relative error of estimate, found: 4.167e-05
relative error, F/(2 beta): 4.167e-05
Weibull ordinate ln(-ln(1-F)): -9.2103 (dimensionless)
ln(t/eta): -7.6752 (dimensionless)
eta/t: 2154.3 (dimensionless)
d ln(t/eta)/d beta, formula: 6.396 (dimensionless)
d ln(t/eta)/d beta, difference: 6.396 (dimensionless)
t/eta at slope 1.0: 1.000e-04
t/eta at slope 1.1: 2.310e-04
t/eta at slope 1.2: 4.642e-04
t/eta at slope 1.3: 8.377e-04
median/eta: 0.7368 (dimensionless)
100 ppm time/median: 6.300e-04 (dimensionless)
target time at 100 ppm: 10 years
required eta of product: 2.154e+04 years
required eta of product: 1.888e+08 hours
area ratio product/test structure: 1000
lifetime factor from area: 316.2 (dimensionless)
required eta of test structure: 6.813e+06 years
failures at target time: 100.00 ppm
100 ppm time if slope is 1.1: 4.98 years
failures at target if slope is 1.1: 215.4 ppm
```
